Strang splitting: modified Hamiltonian and fourth-order triple composition

**1. Definitions and conventions**

Set ħ = 1. The Hamiltonian is H = T + V, independent of time, where T and V are Hermitian matrices, for example kinetic and potential energy on a finite grid. The exact propagator and the Strang step are

U(τ) = e^{−iHτ}
S(τ) = e^{−iVτ/2} e^{−iTτ} e^{−iVτ/2}.

The norm ‖A‖ is the largest singular value of A, and [A,B] = AB − BA. Two double commutators appear throughout:

P = [T,[T,V]], Q = [V,[V,T]].

Both are Hermitian, because [T,V] is anti-Hermitian and the commutator of a Hermitian with an anti-Hermitian matrix is Hermitian. The spectral widths w_T and w_V are the differences between the largest and smallest eigenvalues of T and V.

**2. The local error**

Differentiate S(t) factor by factor:

S′ = −i(V/2)S − i e^{−iVt/2} T e^{−iTt} e^{−iVt/2} − iS V/2.

In the second term insert e^{iVt/2} e^{−iVt/2} = 1 after T. In the third, V commutes with the last factor of S and can be moved to its left. Every term then ends in S, so S′ = −iG(t)S with

G = V/2 + e^{−iVt/2} [T + ½ e^{−iTt} V e^{iTt}] e^{iVt/2}.

The exact propagator has H in place of G. Write the difference as G − H = e^{−iVt/2} D e^{iVt/2}. Conjugating back leaves V unchanged and gives

D(t) = ½(e^{−iTt} V e^{iTt} − V) − (e^{iVt/2} T e^{−iVt/2} − T).

Each bracket is expanded by Taylor's formula with integral remainder. The first derivative of e^{−iTt}Ve^{iTt} is −i e^{−iTt}[T,V]e^{iTt} and the second is −e^{−iTt}Pe^{iTt}. The other bracket is treated in the same way, as a function of r = t/2:

e^{−iTt} V e^{iTt} = V − it[T,V] − ∫₀ᵗ (t−s) e^{−iTs} P e^{iTs} ds
e^{iVt/2} T e^{−iVt/2} = T + (it/2)[V,T] − ∫₀^{t/2} (t/2−s) e^{iVs} Q e^{−iVs} ds.

The single commutators contribute −(it/2)[T,V] − (it/2)[V,T] = 0 to D. This cancellation is what the symmetric arrangement buys. What remains is

D(t) = −½ ∫₀ᵗ (t−s) e^{−iTs} P e^{iTs} ds + ∫₀^{t/2} (t/2−s) e^{iVs} Q e^{−iVs} ds.

To pass from generators to propagators, note that d/ds [U(τ−s)S(s)] = −iU(τ−s)[G(s)−H]S(s). Integrating from 0 to τ gives

S(τ) − U(τ) = −i ∫₀^τ U(τ−s) [G(s)−H] S(s) ds. (1)

Unitary factors do not change norms, so ‖G−H‖ = ‖D‖ ≤ t²‖P‖/4 + t²‖Q‖/8. Integration over t yields, for τ > 0,

‖S(τ) − U(τ)‖ ≤ τ³ (‖P‖/12 + ‖Q‖/24). (2)

For small t, D = t²(−P/4 + Q/8) + O(t³), and the unitary factors in (1) may be replaced by 1 at leading order. Hence

S(τ) = U(τ) − iτ³H₂ + O(τ⁴), H₂ = Q/24 − P/12. (3)

Formula (1), with D in its double-commutator form, was tested on random 6×6 matrices at τ = 1 with ‖T‖ = ‖V‖ = 1, so the check does not rely on a small step.

**3. The Hamiltonian that is propagated**

S(τ) is unitary, so it is the exponential of some Hermitian matrix. That matrix is not unique: any eigenvalue can be moved by a multiple of 2π/τ. A definite choice that joins smoothly to H needs a restriction on τ.

Subtract from T and V the midpoints of their spectra. This changes S by a phase factor, restored at the end, and leaves ‖T‖ = w_T/2 and ‖V‖ = w_V/2. Apply the three exponentials of S continuously, one after another, to a unit vector ψ. The vector moves on the unit sphere with speed at most ‖T‖ or ‖V‖, so its path has length at most |τ|(w_T+w_V)/2. The distance from ψ to −ψ on the sphere is π. Therefore, if

|τ|(w_T + w_V)/2 < π, (4)

no vector is sent to its negative, and −1 is not an eigenvalue of the centred S. The principal logarithm is then defined and analytic in τ, and gives one Hermitian H̃(τ) with

S(τ) = e^{−iτH̃(τ)}, S(τ)ⁿ = e^{−inτH̃(τ)}. (5)

In this sense n Strang steps are the exact evolution under H̃, with no further error. Condition (4) is sufficient, not necessary.

Reversing the sign of τ inverts each factor of S, and the order reads the same both ways, so S(−τ) = S(τ)⁻¹. Taking principal logarithms gives H̃(−τ) = H̃(τ). Since S = 1 − iτH + O(τ²), H̃(0) = H. Thus

H̃ = H + τ²H₂ + τ⁴H₄ + …, (6)

where the τ² coefficient must be the H₂ of (3), because exp[−iτ(H+τ²H₂)] = U(τ) − iτ³H₂ + O(τ⁴). The series converges for small enough τ; the existence of H̃ under (4) does not rely on it.

**4. Meaning for a particle in a potential**

Let T = p²/2 with unit mass and V = V(x). From [p,V] = −iV′,

[T,V] = −(i/2)(pV′ + V′p).

Then Q = −[V,[T,V]] = (i/2)([V,p]V′ + V′[V,p]) = (i/2)(2iV′²) = −V′². For P, use the same rule with V′ in place of V:

P = −(i/2)(p[T,V′] + [T,V′]p) = −¼(p²V″ + 2pV″p + V″p²).

Because p²V″ + V″p² − 2pV″p = [p,[p,V″]] = −V⁗, this is P = −pV″p + V⁗/4. Hence

H₂ = pV″p/12 − V⁗/48 − V′²/24. (7)

The step changes the inertia where the potential is curved and lowers the potential where the force is large. On a grid, (7) describes well-resolved states; the matrix commutators define H₂ in general.

*Energy levels.* Let |n⟩ be a nondegenerate eigenstate of H and C = [T,V]. Since ⟨n|[H,C]|n⟩ = 0, we have ⟨[T,C]⟩ = −⟨[V,C]⟩, that is, ⟨P⟩ = ⟨Q⟩. First-order perturbation theory then gives

Ẽₙ = Eₙ + τ²(1/24 − 1/12)⟨Q⟩ = Eₙ + τ²⟨V′²⟩/24 + O(τ⁴). (8)

At this order no level described by (8) is shifted downwards. On a finite grid this covers well-resolved levels only: there Q is a commutator of matrices and has zero trace, so the shifts −τ²⟨Q⟩/24 of all levels sum to zero, and unless they all vanish some levels must move down. Exchanging T and V in the scheme alters H₂ but not the levels: both versions are similar to e^{−iTτ}e^{−iVτ}, as moving a half factor from one end to the other shows.

*Uniform force.* For V = Fx, P = 0 and Q = −F² is a number. Then D = −F²t²/8, and S(τ) = U(τ)e^{iF²τ³/24}. The scheme errs by a global phase alone, whatever the step.

*Harmonic oscillator.* For V = x²/2 (unit frequency) T and V are unbounded, so (4) cannot hold, yet H̃ is known in closed form. Half kick, drift, half kick give

x → (1−τ²/2)x + τp
p → −τ(1−τ²/4)x + (1−τ²/2)p.

Try H̃ = αp²/2 + βx²/2, with frequency Ω = √(αβ) and θ = Ωτ. Its flow is x → x cosθ + (α/Ω)p sinθ, p → p cosθ − (β/Ω)x sinθ. Matching the diagonal gives cosθ = 1 − τ²/2, so sin(θ/2) = τ/2 and sinθ = τ√(1−τ²/4). Matching the other entries gives

α = θ/sinθ, β = α(1−τ²/4), θ = 2 arcsin(τ/2), 0 < τ < 2. (9)

Equal linear maps fix the two propagators up to a phase. That phase is 1. By section 2, S′ = −iG(t)S, where G is built from T and V by conjugation with exponentials of quadratic forms. Such conjugation replaces x and p by linear combinations of them, so G is a real combination of x², p² and xp+px. The t-derivative of exp[−itH̃(t)] has a generator of the same kind, namely the average over 0 ≤ s ≤ 1 of e^{−istH̃} d(tH̃)/dt e^{istH̃}. Since the two propagators differ only by a phase, these generators differ only by a number, and such combinations contain none. The generators are therefore equal, and both propagators start from 1 at t = 0.

At τ = 0.5 the frequency is θ/τ = 1.010721, while (8) gives 1 + τ²/24 = 1.010417. For τ > 2, |1−τ²/2| > 1 and the map has a growing direction: the wavefunction keeps its norm but its width grows exponentially.

**5. Raising the order**

Compose three Strang steps, with real fractions:

S₄(τ) = S(γ₁τ) S(γ₀τ) S(γ₁τ). (10)

By (3), the factor with fraction γ has the error −iγ³τ³H₂ at leading order, also for negative γ. The fractions must add to one and the cubic errors must cancel:

2γ₁ + γ₀ = 1, 2γ₁³ + γ₀³ = 0.

The second equation has the one real solution γ₀ = −2^{1/3}γ₁. The first then gives

γ₁ = 1/(2 − 2^{1/3}) = 1.351207, γ₀ = −1.702414.

The middle step runs backwards in time. This is forced, since real cubes can cancel only if the fractions differ in sign.

Two orders are gained, not one. S₄ is also symmetric, S₄(−τ) = S₄(τ)⁻¹, so its modified Hamiltonian is even in τ. With the τ² term gone, the next is τ⁴:

S₄(τ) = exp[−iτ(H + τ⁴K₄ + O(τ⁶))], (11)

and the local error is −iτ⁵K₄ + O(τ⁶). The path argument of section 3 now involves the total length of the substeps, so a sufficient condition for the principal branch is

|τ|(2γ₁ + |γ₀|)(w_T + w_V)/2 < π, 2γ₁ + |γ₀| = 4.4048. (12)

*The remaining coefficient.* Substep j evolves under H + W_j, with W_j = γⱼ²τ²H₂ + γⱼ⁴τ⁴H₄ + O(τ⁶). Measure time from the midpoint as uτ. The substeps then run from u = −½ to −γ₀/2, on to γ₀/2, and on to ½, because −½ + γ₁ = −γ₀/2. First-order perturbation theory in W gives

U(−τ/2) S₄ U(−τ/2) = 1 − iτ Σⱼ ∫ⱼ e^{iHuτ} Wⱼ e^{−iHuτ} du + O(τ⁶),

where the second order in W is already of size (τ·τ²)². Expand the integrand:

e^{iHuτ}We^{−iHuτ} = W + iuτ[H,W] − ½u²τ²[H,[H,W]] + ….

The term in H₂ has the factor Σγⱼ³ = 0. The term linear in u vanishes because the outer substeps cancel and the middle one is symmetric. The quadratic term needs

Σⱼ γⱼ² ∫ⱼ u² du = γ₁²(1−γ₀³)/12 + γ₀⁵/12.

Treating the right side of (11) in the same way gives 1 − iτ⁵K₄ + O(τ⁶), and therefore

K₄ = (2γ₁⁵+γ₀⁵)H₄ − (1/24)[γ₁²(1−γ₀³)+γ₀⁵] [H,[H,H₂]]
 = −5.29145 H₄ + 0.144404 [H,[H,H₂]]. (13)

In the test with random matrices, H₄ was extracted numerically from the logarithm of S, and (13) then agreed with the K₄ extracted from the logarithm of S₄ to 3.2×10⁻⁵ times the norm of K₄. Without the nested commutator the mismatch was 1.86 times the norm of K₄: the two terms partly cancel there, and neither can be dropped.

**6. Algorithm and cost**

Let F be the discrete Fourier transform and T(k) the kinetic energy of each mode. Neighbouring potential factors commute and are merged:

```
a  = exp(-i V γ1 τ/2)
b  = exp(-i V (γ1+γ0) τ/2)
d1 = exp(-i T(k) γ1 τ)
d0 = exp(-i T(k) γ0 τ)
ψ = a ψ
for step = 1 ... N:
    ψ = F⁻¹[ d1 F[ψ] ];  ψ = b ψ
    ψ = F⁻¹[ d0 F[ψ] ];  ψ = b ψ
    ψ = F⁻¹[ d1 F[ψ] ]
    if step < N:  ψ = a a ψ
    else:         ψ = a ψ
```

To record an observable between steps, apply a single factor a, measure, and apply the second a. Measuring after a·a would sample a state that has received an extra kick of duration γ₁τ/2. The position density is unaffected, but observables that do not commute with V, such as the kinetic energy, are changed.

A triple step costs three pairs of transforms, a Strang step one. With n grid points each pair takes O(n log n) operations, and storage is a few arrays of length n. A fair comparison sets a triple step τ against a Strang step τ/3.

**7. Long times and stability**

All factors are unitary, so both schemes conserve the norm for every real τ. Norm conservation therefore says nothing about accuracy. For N steps,

S^N − U^N = Σₖ S^{N−1−k} (S−U) U^k, k = 0, …, N−1,

so local errors add at most linearly. At fixed time t = Nτ, the error is at most tτ²(‖P‖/12+‖Q‖/24) for Strang and O(tτ⁴) for the triple.

Energy behaves better. The mean of H̃ is conserved by (5), so the mean of H can differ from its initial value by at most 2‖H̃−H‖ = O(τ²), however many steps are taken. Phases have no such protection: the level shifts (8) accumulate in time.

**8. A hindered rotor**

Take H = L²/2 + g(1−cosφ), with unit moment of inertia and g = 4, on 17 angular points. The formulas of section 4 hold with x → φ and p → L, since [L,f(φ)] = −if′. All numbers refer to this matrix problem; its four lowest levels agree with those of a 41-point grid within 10⁻⁵. The initial state is the normalized packet ψ ∝ exp[2cos(φ−1)], with mean energy 2.566.

*Admissible step.* The widths are w_T = 32 and w_V = 7.932. Condition (4) gives τ < 2π/39.932 = 0.1573 for Strang, and (12) gives 0.1573/4.4048 = 0.0357 for the triple.

*Local error at τ = 0.1.* With ‖P‖ = 146.364 and ‖Q‖ = 71.545, the bound (2) is

10⁻³ × (146.364/12 + 71.545/24) = 0.01518.

These norms belong to the grid and are set by its highest modes: the continuum Q = −V′² has norm only g² = 16, and both matrix norms, and with them the bound, grow as points are added. The actual operator error is 0.01363. On the packet it is 5.82×10⁻⁴, some 23 times smaller, because the operator norm refers to the worst state on the grid. The leading term, taken in the symmetric form −iτ³U(τ/2)H₂U(τ/2), which agrees with (3) at order τ³, gives 5.83×10⁻⁴ for the packet.

*Levels at τ = 0.1.* The ground level moves from 0.967665 to 0.969046, a shift of 0.00138 against 0.001375 from (8). The first excited level shifts by 0.00356, against 0.00355. Their spacing is thus too large by 0.00218, which by t = 200 has become a phase error of 0.44 rad.

*Energy.* Over the same time the mean of H departs from its initial value by at most 0.0114 at τ = 0.1. The maxima in the first and second halves of the run are 0.01140 and 0.01142, so no drift is visible. Halving τ divides the maximum by 3.97. For H + τ²H₂ the maximum is 7.2×10⁻⁵, and halving τ divides it by 15.9, as expected of a quantity conserved up to O(τ⁴).

*State error at t = 6.* The entries are norms of the difference from the exact state, which has norm 1.

| Strang substeps | Strang | triple |
|---|---|---|
| 150 | 3.00×10⁻³ | 2.19×10⁻³ |
| 300 | 7.49×10⁻⁴ | 1.38×10⁻⁴ |
| 600 | 1.87×10⁻⁴ | 8.61×10⁻⁶ |

The observed orders between the last two rows are 2.000 and 3.998. At equal cost the triple wins by factors of 1.4, 5.4 and 21.8. The gain falls as 1/τ², so extrapolation puts break-even near a triple step of 0.12 × √1.37 ≈ 0.14, for this packet and time. Triple steps above 0.12 were not run, so this value is only an estimate.

The triple steps are 0.12, 0.06 and 0.03, and only the last satisfies (12). The fourth-order trend in the first two rows shows that (12) is not needed for fourth-order convergence of this packet.

The 150-step Strang result, compared with evolution under H + τ²H₂ instead of H, is off by only 5.1×10⁻⁶. Nearly all its error is thus the faithful solution of a slightly different problem. The full numerical output follows this note.

**9. Failure modes**

*Steps beyond the principal branch.* Once eigenphases of the centred S pass ±π, that is, once their spread reaches about 2π, energies read from them are folded by multiples of 2π/τ. States of very different energy can then become nearly degenerate for the scheme and mix. Refining the grid raises w_T and tightens (4), even if the physical state is unchanged.

*Rough potentials.* H₂ contains V′ and derivatives up to V⁗. At a step or a Coulomb singularity these do not exist as ordinary functions, and the orders derived here are not guaranteed in the continuum limit. On a fixed grid they return for small enough τ, but the commutator norms may grow as the grid is refined.

*Irreversible evolution.* In imaginary time the middle drift becomes e^{+|γ₀|τk²/2}, which amplifies short wavelengths without limit as the grid is refined. With an absorbing potential −iΓ(x), Γ > 0, the factor b becomes e^{−Γ(γ₁+γ₀)τ/2}, and since γ₁+γ₀ = −0.351 it amplifies where it should absorb. The other factors can outweigh this growth over a complete step, but nothing in the derivation guarantees it. Strang splitting has only positive substeps and contains no such backward factors.

*Time-dependent Hamiltonians.* The derivation assumes fixed T and V. If V depends on time, freezing it at an arbitrary moment in each substep generally destroys the symmetry on which the even expansion rests, and with it the fourth order.

Table of computed values

```
All quantities dimensionless (hbar = 1, inertia or mass = 1)
gamma1 = 1.351207, gamma0 = -1.702414, sum of |gamma| = 4.4048
2 g1^5 + g0^5 = -5.29145, coeff of [H,[H,H2]] = 0.144404
Random 6x6 matrices:
  integral formula at tau = 1.0: mismatch 3.0e-15
  H2 from logarithm vs commutators: relative mismatch 6.2e-07
  K4 relative mismatch 3.2e-05; nested term omitted 1.86
Oscillator, omega*tau = 0.5: theta = 0.505361
  frequency theta/tau = 1.010721, alpha = 1.043868, beta = 0.978626
  one-step state mismatch 2.8e-16
Rotor: g = 4.0, grid points = 17
  spectral widths: T 32.000, V 7.932
  guaranteed step limit: Strang 0.1573, triple 0.0357
  packet mean energy = 2.56551
  norms: [T,[T,V]] 146.364, [V,[V,T]] 71.545
Local error at tau = 0.1: norm 1.3634e-02, bound 1.5178e-02
  on packet: actual 5.8167e-04, leading term 5.8271e-04
Levels at tau = 0.1: n, E, E_mod, actual shift, tau^2<V'^2>/24
  0  0.967665  0.969046  0.001380  0.001375
  1  2.833236  2.836797  0.003561  0.003550
  2  4.546404  4.551030  0.004626  0.004615
  3  6.102335  6.107055  0.004720  0.004711
Largest energy error to t = 200: tau, for H, for H + tau^2 H2
  0.10  1.1420e-02  7.1587e-05
  0.05  2.8736e-03  4.4973e-06
  ratios 3.97, 15.92
  tau = 0.10, H only: first half 1.1401e-02, second half 1.1420e-02
State error norms at t = 6.0:
  substeps, Strang tau, error vs H, error vs H+tau^2 H2, triple tau, error
   150  0.04  2.9978e-03  5.0911e-06  0.12  2.1912e-03
   300  0.02  7.4922e-04  3.1826e-07  0.06  1.3761e-04
   600  0.01  1.8729e-04  1.9892e-08  0.03  8.6107e-06
  observed orders: 2.000, 4.000, triple 3.998
  finest row: Strang error / triple error = 21.8
```
